# Why universal conductance fluctuations survive a field that destroys weak localization: a numerical check

```python
"""
Result under test: in a coherent diffusive wire a magnetic field removes weak
localization but only half of the conductance variance.
For one spin, with N channels and s = length / backscattering length,
  mean T = N/(1+s) - chi*s^3/(3*(1+s)^3)
  var  T = (1+chi)/15 * (1 - (1+6*s)/(1+s)^6)
T   : total transmission, conductance in units of e^2/h for one spin
chi : weight of time-reversed (cooperon) pairing, 1 at zero field, 0 in a field
The "1" in (1+chi) is the diffuson part, which the field leaves alone.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20)


def show(label, value, unit=''):
    print(f'{label}: {value} {unit}'.rstrip(), flush=True)


def predicted_mean(n, s, chi):
    return n / (1 + s) - chi * s**3 / (3 * (1 + s)**3)


def predicted_variance(s, chi):
    return (1 + chi) / 15 * (1 - (1 + 6 * s) / (1 + s)**6)


# ---------- road 1: composition of random isotropic scatterers ----------
def gaussian(m, n):
    return (rng.standard_normal((m, n, n))
            + 1j * rng.standard_normal((m, n, n))) / np.sqrt(2)


def haar(m, n):
    q, r = np.linalg.qr(gaussian(m, n))
    d = np.einsum('kii->ki', r)
    return q * (d / np.abs(d))[:, None, :]


def dagger(a):
    return np.conj(np.swapaxes(a, 1, 2))


def thin_slice(m, n, s0, chi):
    """Transmission eigenvalues of a weakly reflecting slice."""
    r = gaussian(m, n)
    if chi:
        r = (r + np.swapaxes(r, 1, 2)) / np.sqrt(2)
    r = r * np.sqrt(s0 / (1 + s0) / (n + chi))
    return np.clip(1 - np.linalg.eigvalsh(r @ dagger(r)), 0, 1)


def join(tau_a, tau_b, chi):
    """Two scatterers in series, all multiple reflections included."""
    m, n = tau_a.shape
    u = haar(m, n)
    w = np.swapaxes(u, 1, 2) if chi else haar(m, n)
    refl_a = (u * np.sqrt(1 - tau_a)[:, None, :]) @ w
    loop = np.eye(n) - refl_a * np.sqrt(1 - tau_b)[:, None, :]
    t = np.linalg.solve(loop, u * np.sqrt(tau_a)[:, None, :])
    t = np.sqrt(tau_b)[:, :, None] * t
    return np.clip(np.linalg.eigvalsh(t @ dagger(t)), 0, 1)


n_chan, s_total, doublings, n_pool = 12, 2.0, 5, 4000
print('Random scatterers in series, one spin')
show('channels N, s, pool size', f'{n_chan}, {s_total:.0f}, {n_pool}')
for chi, name in ((1, 'zero field'), (0, 'in field')):
    tau = thin_slice(n_pool, n_chan, s_total / 2**doublings, chi)
    for _ in range(doublings):
        tau = join(tau, tau[rng.permutation(n_pool)], chi)
    total = tau.sum(axis=1)
    mean, variance = total.mean(), total.var(ddof=1)
    mean_law = predicted_mean(n_chan, s_total, chi)
    variance_law = predicted_variance(s_total, chi)
    show(f'{name} mean T, sampled / formula', f'{mean:.3f} / {mean_law:.3f}')
    show(f'{name} var T, sampled / formula',
         f'{variance:.4f} / {variance_law:.4f}')
    # tolerances: sampling noise plus corrections of relative order 1/N
    assert abs(mean - mean_law) < 0.04
    assert abs(variance / variance_law - 1) < 0.15
y = 1 + s_total
f2 = (2 * y**3 + 1) / (3 * y**4)
f3 = 8 / (15 * y) + 1 / (3 * y**4) - 1 / (5 * y**6) + 1 / (3 * y**7)
f2_sampled, f3_sampled = (tau**2).mean(), (tau**3).mean()
show('f2 in field, sampled / formula', f'{f2_sampled:.4f} / {f2:.4f}')
show('f3 in field, sampled / formula', f'{f3_sampled:.4f} / {f3:.4f}')
assert abs(f2_sampled / f2 - 1) < 0.04
assert abs(f3_sampled / f3 - 1) < 0.04


# ---------- road 2: lattice of chains threaded by a magnetic flux ----------
def random_columns(m, length, n, spread):
    """Random site energies and real symmetric hoppings, n sites per column."""
    a = rng.standard_normal((m, length, n, n))
    return spread * (a + np.swapaxes(a, 2, 3)) / np.sqrt(2)


def lattice_transmission(energy, flux, columns):
    """Green-function transmission through parallel chains (hopping -1).
    flux per cell in units of h/e; the vector potential points along the
    chains, so hops inside a column carry no phase."""
    m, length, n, _ = columns.shape
    root = np.sqrt(1 - (energy / 2)**2)
    unit = np.eye(n)
    lead = (energy / 2 - 1j * root) * unit
    phase = np.exp(2j * np.pi * flux * (np.arange(n) - (n - 1) / 2))
    twist = np.outer(phase, phase.conj())
    green, through = None, None
    for j in range(length):
        inverse = energy * unit - columns[:, j]
        inverse = inverse - (lead if j == 0 else green * twist)
        if j == length - 1:
            inverse = inverse - lead
        green = np.linalg.inv(inverse)
        if j == 0:
            through = green
        else:
            through = -green @ (phase[:, None] * through)
    return (2 * root)**2 * np.sum(np.abs(through)**2, axis=(1, 2))


batches, n_batch, cells_long, chains = 5, 500, 40, 12
flux, energy, small_split, large_split = 0.03, -0.9, 0.002, 0.6
velocity = 2 * np.sqrt(1 - (energy / 2)**2)
spread = velocity * np.sqrt(2.2 / cells_long / (chains + 1))
zero_parts, field_parts = [], []
for batch in range(batches):
    columns = random_columns(n_batch, cells_long, chains, spread)
    zero_parts.append(lattice_transmission(energy, 0.0, columns))
    field_parts.append(lattice_transmission(energy, flux, columns))
    if batch == 0:
        t_near = lattice_transmission(energy + small_split, flux, columns)
        t_far = lattice_transmission(energy + large_split, flux, columns)
        t_reversed = lattice_transmission(energy, -flux, columns[:50])
t_zero, t_field = np.concatenate(zero_parts), np.concatenate(field_parts)
n_samples = len(t_zero)
var_zero, var_field = t_zero.var(ddof=1), t_field.var(ddof=1)
lattice_ratio = var_zero / var_field
ratio_error = lattice_ratio * np.sqrt(4 / n_samples)
mean_rise = t_field.mean() - t_zero.mean()
rise_error = (t_field - t_zero).std(ddof=1) / np.sqrt(n_samples)
s_lattice = chains / t_field.mean() - 1
rise_law = (predicted_mean(chains, s_lattice, 0)
            - predicted_mean(chains, s_lattice, 1))
zero_law = predicted_variance(s_lattice, 1)
field_law = predicted_variance(s_lattice, 0)
corr_near = np.corrcoef(field_parts[0], t_near)[0, 1]
corr_far = np.corrcoef(field_parts[0], t_far)[0, 1]
onsager_error = np.max(np.abs(t_reversed - t_field[:50]))

print('Lattice of chains with flux, one spin, hopping along chains = 1')
show('length, chains, samples', f'{cells_long}, {chains}, {n_samples}')
show('energy, rms random hopping', f'{energy}, {spread:.4f}')
show('flux per cell', flux, 'h/e')
show('s from the mean in field', f'{s_lattice:.2f}')
show('mean T at zero field', f'{t_zero.mean():.3f}')
show('rise of mean T in field, sampled / formula',
     f'{mean_rise:.3f} +- {rise_error:.3f} / {rise_law:.3f}')
show('var T at zero field, sampled / formula',
     f'{var_zero:.4f} / {zero_law:.4f}')
show('var T in field, sampled / formula',
     f'{var_field:.4f} / {field_law:.4f}')
show('variance ratio zero field / field',
     f'{lattice_ratio:.2f} +- {ratio_error:.2f}')
show('largest |T(B)-T(-B)|', f'{onsager_error:.1e}')
show(f'correlation at energy splitting {small_split}', f'{corr_near:.3f}')
show(f'correlation at energy splitting {large_split}', f'{corr_far:.3f}')
# tolerances: sampling noise, few channels and few columns per free path
assert onsager_error < 1e-8
assert mean_rise > 0.02 and abs(mean_rise - rise_law) < 0.05
assert 1.6 < lattice_ratio < 2.4
assert abs(var_field / field_law - 1) < 0.20
assert abs(var_zero / zero_law - 1) < 0.20
assert corr_near > 0.95 and abs(corr_far) < 0.25


# ---------- cooperon operator on a rectangle ----------
def inverse_sums(length, width, q, nx, ny):
    """Sums of 1/eigenvalue and 1/eigenvalue^2; q = 2*e*B/hbar.
    Ends absorb, sides reflect."""
    hx, hy = length / nx, width / ny
    y_mid = (np.arange(ny) + 0.5) * hy - width / 2
    side = 2 * np.eye(ny) - np.eye(ny, k=1) - np.eye(ny, k=-1)
    side[0, 0] = side[-1, -1] = 1
    hop = np.kron(np.eye(nx - 1, k=1), np.diag(np.exp(1j * q * y_mid * hx)))
    size = (nx - 1) * ny
    operator = (2 * np.eye(size) - hop - hop.conj().T) / hx**2
    operator = operator + np.kron(np.eye(nx - 1), side) / hy**2
    inv = np.linalg.inv(operator)
    return np.trace(inv).real, np.sum(np.abs(inv)**2)


thin, x = 0.05, 4.0                           # x = length / L_B
free_1, free_2 = inverse_sums(1.0, thin, 0.0, 60, 12)
held_1, held_2 = inverse_sums(1.0, thin, x * np.sqrt(12) / thin, 60, 12)
coth = 1 / np.tanh(x)
closed_2 = (x * coth + (x / np.sinh(x))**2 - 2) / (4 * x**4)
closed_drop = 1 / 6 - (x * coth - 1) / (2 * x**2)
# tolerances: grid error and the finite width of the test wire
assert abs(6 * free_2 * 15 - 1) < 0.02
assert abs(held_2 / closed_2 - 1) < 0.04
assert abs((free_1 - held_1) / closed_drop - 1) < 0.05

# ---------- worked example: aluminium segment between reservoirs ----------
nm = 1e-9
length, width, thick = 100 * nm, 30 * nm, 20 * nm
temperature, field = 4.0, 3.0
diffusivity = 40e-4                           # m^2/s, rough
lattice_const = 0.405 * nm                    # rough
coherence, spin_orbit = 1000 * nm, 500 * nm   # rough
t_super = 1.2                                 # K, rough
e, h, hbar, m_e = const.e, const.h, const.hbar, const.m_e
density = 4 * 3 / lattice_const**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
v_fermi = hbar * k_fermi / m_e
free_path = 3 * diffusivity / v_fermi
channels = k_fermi**2 * width * thick / (4 * np.pi)
s_wire = length / (4 * free_path / 3)
quantum = e**2 / h
drude = density * e**2 * free_path / (m_e * v_fermi) * width * thick / length
assert abs(drude / (2 * quantum * channels / s_wire) - 1) < 1e-6
conductance = 2 * quantum * channels / (1 + s_wire)
rms = {c: 2 * np.sqrt(predicted_variance(s_wire, c)) for c in (1, 0)}
wl_zero = 2 * (predicted_mean(channels, s_wire, 1)
               - predicted_mean(channels, s_wire, 0))

q_field = 2 * e * field / hbar * nm**2
len_nm, wid_nm = length / nm, width / nm
share, removed = [], []
for nx, ny in ((40, 12), (60, 18)):
    a1, a2 = inverse_sums(len_nm, wid_nm, 0.0, nx, ny)
    b1, b2 = inverse_sums(len_nm, wid_nm, q_field, nx, ny)
    share.append(b2 / a2)
    removed.append(4 * (a1 - b1) / len_nm**2)
width_excess = a2 * 90 / len_nm**4 - 1
meV = 1e-3 * e
escape = np.pi**2 * hbar * diffusivity / length**2
mu_b = const.physical_constants['Bohr magneton'][0]
zeeman = 2 * mu_b * field
thermal = np.sqrt(2 * np.pi**2 / 3) * const.k * temperature
bending = e * field * free_path / (m_e * v_fermi)
pairing = np.pi**2 / (6 * np.log(temperature / t_super)**2)

print('Aluminium segment between reservoirs (rough typical parameters)')
show('length, width, thickness',
     f'{len_nm:.0f}, {wid_nm:.0f}, {thick / nm:.0f}', 'nm')
show('temperature', temperature, 'K')
show('field', field, 'T')
show('diffusivity', f'{diffusivity * 1e4:.0f}', 'cm2/s')
show('lattice constant', f'{lattice_const / nm:.3f}', 'nm')
show('Fermi velocity', f'{v_fermi:.2e}', 'm/s')
show('mean free path', f'{free_path / nm:.2f}', 'nm')
show('channels per spin', f'{channels:.0f}')
show('s', f'{s_wire:.2f}')
show('conductance', f'{conductance * 1e3:.1f}', 'mS')
show('resistance', f'{1 / conductance:.2f}', 'ohm')
show('weak localization at zero field', f'{wl_zero:.3f}', 'e2/h')
for chi, name in ((1, 'zero field'), (0, 'in field, cooperon gone')):
    show(f'rms G, {name}', f'{rms[chi]:.4f} e2/h = '
         f'{rms[chi] * quantum * 1e6:.1f} uS')
    show(f'rms dR/R, {name}', f'{rms[chi] * quantum / conductance * 1e6:.0f}',
         'ppm')
print('Neglected effects in the aluminium segment')
show('cooperon share left in variance (planar modes)', f'{share[1]:.4f}')
show('  shift from coarser grid', f'{share[1] - share[0]:.4f}')
show('variance ratio with this share', f'{2 / (1 + share[1]):.3f}')
show('mean G regained in field', f'{removed[1]:.3f}', 'e2/h')
show('  shift from coarser grid', f'{removed[1] - removed[0]:.4f}', 'e2/h')
show('variance excess from finite width', f'{width_excess:.3f}')
show('escape energy pi^2 hbar D/L^2', f'{escape / meV:.2f}', 'meV')
show('Zeeman splitting', f'{zeeman / meV:.3f}', 'meV')
show('(Zeeman/escape)^2', f'{(zeeman / escape)**2:.4f}')
show('rms thermal energy difference', f'{thermal / meV:.3f}', 'meV')
show('(thermal/escape)^2', f'{(thermal / escape)**2:.3f}')
show('dephasing/escape, L_phi = 1000 nm',
     f'{(length / (np.pi * coherence))**2:.4f}')
show('spin-orbit/escape, L_so = 500 nm',
     f'{(length / (np.pi * spin_orbit))**2:.4f}')
show('orbital bending, cyclotron freq x time', f'{bending:.4f}')
show('pair fluctuations / weak loc. if wire long and T far above Tc = 1.2 K', f'{pairing:.1f} (order)')
assert share[1] < 0.2 and zeeman < 0.3 * escape
print('OK')
```

Printed output:

```
Random scatterers in series, one spin
channels N, s, pool size: 12, 2, 4000
zero field mean T, sampled / formula: 3.897 / 3.901
zero field var T, sampled / formula: 0.1233 / 0.1310
in field mean T, sampled / formula: 3.993 / 4.000
in field var T, sampled / formula: 0.0635 / 0.0655
f2 in field, sampled / formula: 0.2256 / 0.2263
f3 in field, sampled / formula: 0.1810 / 0.1818
Lattice of chains with flux, one spin, hopping along chains = 1
length, chains, samples: 40, 12, 2500
energy, rms random hopping: -0.9, 0.1162
flux per cell: 0.03 h/e
s from the mean in field: 2.19
mean T at zero field: 3.663
rise of mean T in field, sampled / formula: 0.093 +- 0.009 / 0.108
var T at zero field, sampled / formula: 0.1248 / 0.1316
var T in field, sampled / formula: 0.0690 / 0.0658
variance ratio zero field / field: 1.81 +- 0.07
largest |T(B)-T(-B)|: 1.3e-14
correlation at energy splitting 0.002: 0.998
correlation at energy splitting 0.6: 0.011
Aluminium segment between reservoirs (rough typical parameters)
length, width, thickness: 100, 30, 20 nm
temperature: 4.0 K
field: 3.0 T
diffusivity: 40 cm2/s
lattice constant: 0.405 nm
Fermi velocity: 2.02e+06 m/s
mean free path: 5.93 nm
channels per spin: 14603
s: 12.65
conductance: 82.9 mS
resistance: 12.07 ohm
weak localization at zero field: -0.531 e2/h
rms G, zero field: 0.7303 e2/h = 28.3 uS
rms dR/R, zero field: 341 ppm
rms G, in field, cooperon gone: 0.5164 e2/h = 20.0 uS
rms dR/R, in field, cooperon gone: 241 ppm
Neglected effects in the aluminium segment
cooperon share left in variance (planar modes): 0.1045
  shift from coarser grid: -0.0013
variance ratio with this share: 1.811
mean G regained in field: 0.344 e2/h
  shift from coarser grid: 0.0010 e2/h
variance excess from finite width: 0.021
escape energy pi^2 hbar D/L^2: 2.60 meV
Zeeman splitting: 0.347 meV
(Zeeman/escape)^2: 0.0179
rms thermal energy difference: 0.884 meV
(thermal/escape)^2: 0.116
dephasing/escape, L_phi = 1000 nm: 0.0010
spin-orbit/escape, L_so = 500 nm: 0.0041
orbital bending, cyclotron freq x time: 0.0015
pair fluctuations / weak loc. if wire long and T far above Tc = 1.2 K: 1.1 (order)
OK
```
